**Two harmonics from a linear charge-controlled memristor**

For memristance \(M=R_0+\beta q\) and current \(I_0\sin(\omega t+\varphi)\), the voltage has a first harmonic \((R_0+\beta q_m)I_0\), where \(q_m\) is the cycle-mean charge, and a second harmonic of amplitude \(|\beta|I_0^2/(2\omega)\). The program integrates the moving front of a model titanium-dioxide film and Fourier-analyses the voltage for four combinations of frequency, phase and starting state. It asserts that the whole spectrum agrees with the formula to within one millionth of the second harmonic. It also asserts the sign of the second harmonic, the widest loop opening, the mean power and the third harmonic produced by a quadratic charge term. For the example the output gives 3.618 V and 50.9 mV. A drift-diffusion calculation without a sharp front gives a second harmonic 1.9 % higher in the first cycle and 1.6 % higher in the third. The program asserts agreement within 5 % for the first cycle, a third harmonic below a tenth of the second, and a grid change below 1 %. Further printed lines size ion hopping, heating and space charge from rough material values.

## Program and output

```python
"""Harmonics of a memristor with memristance M(q) = R0 + beta*q.

Result under test: for i = I0*sin(theta), theta = omega*t + phase,
  v = (R0 + beta*qm)*I0*sin(theta) - beta*I0**2/(2*omega)*sin(2*theta),
where qm is the charge averaged over a cycle. No other harmonic occurs.
Example: a lateral TiO2 film. A vacancy-rich region of length w grows from
one electrode; R_on and R_off are the resistances with w = L and w = 0.
Charge is counted from the start, where w = w_start and M = R0.
All quantities are in SI units inside the program.
"""
import numpy as np
from scipy.integrate import solve_ivp
from scipy.constants import e, k, epsilon_0

# Chosen device and drive; material values are rough typical ones.
L, width, thickness = 1.0e-6, 10e-6, 50e-9
R_on, R_off = 0.8e6, 1.0e6
mobility = 1e-14                 # vacancy mobility, m^2/(V s)
valence, temperature = 2, 300.0
I0, frequency, w_start = 4e-6, 0.04, 350e-9
omega0 = 2 * np.pi * frequency
area = width * thickness
thermal_voltage = k * temperature / e

travel_per_charge = mobility * R_on / L
beta = -(R_off - R_on) * travel_per_charge / L
R0 = R_off - (R_off - R_on) * w_start / L
samples = 256


def film_resistance(w):
    return R_off + (R_on - R_off) * w / L


def amplitudes(voltage):
    """Mean value, then amplitudes of harmonics 1, 2, 3, ..."""
    spectrum = np.fft.rfft(voltage) / len(voltage)
    result = 2 * np.abs(spectrum)
    result[0] = spectrum[0].real
    return result


def simulate(omega, phase, w_initial, resistance=film_resistance):
    """Integrate the front motion over one cycle of the drive."""
    period = 2 * np.pi / omega
    times = period * np.arange(samples) / samples

    def current(t):
        return I0 * np.sin(omega * t + phase)

    def front_speed(t, scaled_front):
        return [mobility * R_on * current(t) / L**2]

    solution = solve_ivp(front_speed, (0, period), [w_initial / L],
                         method="DOP853", t_eval=times, rtol=1e-11,
                         atol=1e-13, max_step=period / 100)
    assert solution.success
    w = L * solution.y[0]
    return current(times), w, resistance(w) * current(times)


# Harmonics for several frequencies, phases and starting states.
worst_error = 0.0
for factor, phase, w_initial in [(1, 0, w_start), (2, 0.7, 400e-9),
                                 (3, 2.1, 600e-9), (1.5, -1.2, 500e-9)]:
    omega = factor * omega0
    _, w, voltage = simulate(omega, phase, w_initial)
    assert w.min() > 0 and w.max() < L
    q_initial = (w_initial - w_start) / travel_per_charge
    q_mean = q_initial + I0 / omega * np.cos(phase)
    expected = np.zeros(samples // 2 + 1)
    expected[1] = abs(R0 + beta * q_mean) * I0
    expected[2] = abs(beta) * I0**2 / (2 * omega)
    error = np.max(np.abs(amplitudes(voltage) - expected)) / expected[2]
    worst_error = max(worst_error, error)
assert worst_error < 1e-6

# Signed waveform, loop opening and mean power for the example.
current, w, voltage = simulate(omega0, 0.0, w_start)
V1 = (R0 + beta * I0 / omega0) * I0
V2 = abs(beta) * I0**2 / (2 * omega0)
sine_2 = 2 * np.fft.rfft(voltage)[2] / samples * 1j
assert abs(sine_2 + beta * I0**2 / (2 * omega0)) < 1e-6 * V2
index = np.arange(samples // 4 + 1)
opening = np.abs(voltage[index] - voltage[samples // 2 - index])
widest = int(np.argmax(opening))
assert abs(opening[widest] - 2 * V2) < 1e-6 * V2
assert abs(current[widest] - I0 / np.sqrt(2)) < 1e-9 * I0
mean_power = np.mean(voltage * current)
assert abs(mean_power - V1 * I0 / 2) < 1e-8 * mean_power

# A quadratic charge term must create a third harmonic.
gamma = 0.1 * abs(beta) * omega0 / I0


def curved_resistance(w):
    charge = (w - w_start) / travel_per_charge
    return film_resistance(w) + gamma * charge**2


_, _, curved_voltage = simulate(omega0, 0.0, w_start, curved_resistance)
third_curved = amplitudes(curved_voltage)[3]
assert abs(third_curved / (gamma * I0**3 / (4 * omega0**2)) - 1) < 1e-6


def drift_diffusion(cells, cycles, steps=4000):
    """Vacancy transport without a sharp front; harmonics of each cycle.

    u is vacancy density divided by its reservoir value. Conductivity
    grows linearly with u; local neutrality fixes the electric field.
    """
    dx = L / cells
    dt = 1 / (frequency * steps)
    gain = R_off / R_on - 1
    u = ((np.arange(cells) + 0.5) * dx < w_start).astype(float)

    def rate(density, theta):
        padded = np.concatenate(([1.0], density, [0.0]))
        face = 0.5 * (padded[1:] + padded[:-1])
        slope = np.diff(padded) / dx
        relative_conductivity = 1 + gain * face
        field = (I0 * np.sin(theta) * R_off / L
                 - thermal_voltage * gain * slope) / relative_conductivity
        flux = mobility * (face * field
                           - thermal_voltage / valence * slope)
        return -np.diff(flux) / dx

    results = []
    for _ in range(cycles):
        trace = np.empty(steps)
        for n in range(steps):
            theta = 2 * np.pi * n / steps
            trace[n] = (I0 * np.sin(theta) * R_off
                        * np.mean(1 / (1 + gain * u)))
            first = rate(u, theta)
            second = rate(u + dt * first, theta + 2 * np.pi / steps)
            u = u + 0.5 * dt * (first + second)
        assert np.all(np.isfinite(u))
        results.append(amplitudes(trace)[:5])
    return results


smeared = drift_diffusion(200, 3)
finer = drift_diffusion(400, 1)
grid_change = abs(smeared[0][2] / finer[0][2] - 1)
assert grid_change < 0.01
# The front smears, so agreement is expected only to a few per cent.
assert abs(finer[0][2] / V2 - 1) < 0.05
assert finer[0][3] < 0.1 * V2

# Sizes of further neglected effects, from rough material values.
hop_length, activation_eV = 0.3e-9, 1.0
relative_permittivity, electron_mobility = 100.0, 1e-5
glass_thickness, glass_conductivity = 100e-9, 1.4
field_on, field_off = I0 * R_on / L, I0 * R_off / L
hop_argument = valence * hop_length * field_on / (2 * thermal_voltage)
hop_excess = np.sinh(hop_argument) / hop_argument - 1
heating = (mean_power * glass_thickness
           / (glass_conductivity * width * L))
mobility_rise = np.expm1(activation_eV / thermal_voltage
                         * heating / (temperature + heating))
electron_density = L / (R_off * area * e * electron_mobility)
permittivity = relative_permittivity * epsilon_0
debye = np.sqrt(permittivity * thermal_voltage / (e * electron_density))
space_charge_current = (9 / 8 * permittivity * electron_mobility
                        * V1**2 / L**3 * area)
diffusion_length = np.sqrt(mobility * thermal_voltage / valence
                           / frequency)

print(f"film length L = {L*1e9:.0f} nm")
print(f"film width = {width*1e6:.0f} um, thickness = {thickness*1e9:.0f} nm")
print(f"R_on = {R_on/1e3:.0f} kOhm, R_off = {R_off/1e3:.0f} kOhm")
print(f"vacancy mobility = {mobility*1e4:.1e} cm2/Vs, charge number {valence}")
print(f"temperature = {temperature:.0f} K")
print(f"current amplitude I0 = {I0*1e6:.1f} uA")
print(f"frequency = {frequency:.3f} Hz, omega = {omega0:.4f} rad/s")
print(f"initial front position = {w_start*1e9:.0f} nm")
print(f"front travel per charge = {travel_per_charge*1e3:.2f} nm/uC")
print(f"R0 = {R0/1e3:.1f} kOhm")
print(f"beta = {beta/1e9:.3f} kOhm/uC")
print(f"peak-to-peak charge = {2*I0/omega0*1e6:.2f} uC")
print(f"front range = {w.min()*1e9:.1f} to {w.max()*1e9:.1f} nm")
print(f"cycle-mean memristance = {V1/I0/1e3:.1f} kOhm")
print(f"first harmonic, formula = {V1:.4f} V")
print(f"second harmonic, formula = {V2*1e3:.3f} mV")
print(f"second/first harmonic = {100*V2/V1:.3f} %")
print(f"second harmonic, integrated = {amplitudes(voltage)[2]*1e3:.3f} mV")
print(f"worst spectral error / second harmonic = {worst_error:.1e}")
print(f"widest loop opening = {opening[widest]*1e3:.3f} mV")
print(f"current at widest opening = {current[widest]*1e6:.3f} uA")
print(f"mean power = {mean_power*1e6:.3f} uW")
print(f"quadratic test: gamma = {gamma/1e15:.5f} kOhm/uC2")
print(f"quadratic test: third harmonic = {third_curved*1e3:.3f} mV")
for label, values in [("cycle 1", finer[0]), ("cycle 3", smeared[2])]:
    print(f"drift-diffusion {label}: mean = {values[0]*1e3:.3f} mV")
    print(f"drift-diffusion {label}: first = {values[1]:.4f} V")
    print(f"drift-diffusion {label}: second = {values[2]*1e3:.3f} mV")
    print(f"drift-diffusion {label}: third = {values[3]*1e3:.3f} mV")
    print(f"{label}: second vs formula = {100*(values[2]/V2-1):+.2f} %")
print(f"grid change of second harmonic = {100*grid_change:.3f} %")
print(f"diffusion length in half a cycle = {diffusion_length*1e9:.1f} nm")
print(f"peak field, vacancy-rich side = {field_on/1e8:.3f} MV/cm")
print(f"peak field, vacancy-poor side = {field_off/1e8:.3f} MV/cm")
print(f"rough hop length = {hop_length*1e9:.1f} nm")
print(f"peak excess ion speed from hopping = {100*hop_excess:.3f} %")
print(f"glass under film = {glass_thickness*1e9:.0f} nm, "
      f"{glass_conductivity:.1f} W/(m K)")
print(f"mean Joule heating = {heating:.3f} K")
print(f"mobility rise at {activation_eV:.1f} eV = {100*mobility_rise:.2f} %")
print(f"rough electron mobility = {electron_mobility*1e4:.1f} cm2/Vs")
print(f"rough relative permittivity = {relative_permittivity:.0f}")
print(f"background electron density = {electron_density/1e6:.2e} cm^-3")
print(f"Debye length = {debye*1e9:.1f} nm")
print(f"space-charge-limited current, thick-slab formula / I0 = "
      f"{100*space_charge_current/I0:.2f} %")
print("all tests passed")
```

Running it gives:

```
film length L = 1000 nm
film width = 10 um, thickness = 50 nm
R_on = 800 kOhm, R_off = 1000 kOhm
vacancy mobility = 1.0e-10 cm2/Vs, charge number 2
temperature = 300 K
current amplitude I0 = 4.0 uA
frequency = 0.040 Hz, omega = 0.2513 rad/s
initial front position = 350 nm
front travel per charge = 8.00 nm/uC
R0 = 930.0 kOhm
beta = -1.600 kOhm/uC
peak-to-peak charge = 31.83 uC
front range = 350.0 to 604.6 nm
cycle-mean memristance = 904.5 kOhm
first harmonic, formula = 3.6181 V
second harmonic, formula = 50.930 mV
second/first harmonic = 1.408 %
second harmonic, integrated = 50.930 mV
worst spectral error / second harmonic = 2.6e-14
widest loop opening = 101.859 mV
current at widest opening = 2.828 uA
mean power = 7.236 uW
quadratic test: gamma = 0.01005 kOhm/uC2
quadratic test: third harmonic = 2.546 mV
drift-diffusion cycle 1: mean = 0.822 mV
drift-diffusion cycle 1: first = 3.6112 V
drift-diffusion cycle 1: second = 51.889 mV
drift-diffusion cycle 1: third = 0.229 mV
cycle 1: second vs formula = +1.88 %
drift-diffusion cycle 3: mean = 0.372 mV
drift-diffusion cycle 3: first = 3.6036 V
drift-diffusion cycle 3: second = 51.755 mV
drift-diffusion cycle 3: third = 0.118 mV
cycle 3: second vs formula = +1.62 %
grid change of second harmonic = 0.002 %
diffusion length in half a cycle = 56.8 nm
peak field, vacancy-rich side = 0.032 MV/cm
peak field, vacancy-poor side = 0.040 MV/cm
rough hop length = 0.3 nm
peak excess ion speed from hopping = 0.023 %
glass under film = 100 nm, 1.4 W/(m K)
mean Joule heating = 0.052 K
mobility rise at 1.0 eV = 0.67 %
rough electron mobility = 0.1 cm2/Vs
rough relative permittivity = 100
background electron density = 1.25e+18 cm^-3
Debye length = 10.7 nm
space-charge-limited current, thick-slab formula / I0 = 1.63 %
all tests passed
```
